# Layer Coverages from Truncation-Rod Intensities and the Missing-Phase Ambiguity

## The measurement and its unknowns

While a crystal film grows, X-rays scattered between the Bragg peaks respond strongly to its unfinished layers. This scattering lies along truncation rods, lines in reciprocal space normal to the surface. We want the coverages \(\theta_1,\ldots,\theta_N\), the filled fractions of successive layers above the starting surface. The detector records intensities and loses the phases of the amplitudes. A fit may therefore reproduce every intensity and still return the wrong film.

Assume first that the film continues the substrate crystal, that every layer scatters identically, and that scattering is kinematic (each photon scatters once). Only the coherent part of the rod is counted. There are no overhangs, so

\[
1\ge\theta_1\ge\theta_2\ge\cdots\ge\theta_N\ge0 .
\]

Layers above \(N\) are empty and layers below 1 are full. This known window is an assumption, and its failure is examined below. Coverages are in monolayers (ML), and the algebra uses atomic units.

## From coverages to a height distribution

Let \(\phi\) be the phase advance from one layer to the next. On an fcc(001) surface with layer spacing \(d\), neighbouring layers are shifted sideways by half a surface cell in both directions. With surface indices \(h,k\),

\[
\phi=q_zd+\pi(h+k).
\]

An infinitesimal attenuation makes the substrate sum converge:

\[
\sum_{n=-\infty}^{0}e^{in\phi}=\frac1{1-e^{-i\phi}} .
\]

Apart from the scattering factor of one layer, the total amplitude is

\[
A=\frac1{1-e^{-i\phi}}+\sum_{n=1}^N\theta_ne^{in\phi}.
\]

Multiplication by \(1-e^{-i\phi}\) gives

\[
(1-e^{-i\phi})A=1+\sum_{n=1}^N\theta_n
\left(e^{in\phi}-e^{i(n-1)\phi}\right).
\]

Now collect equal exponentials. The constant has coefficient \(1-\theta_1\), and \(e^{in\phi}\) has coefficient \(\theta_n-\theta_{n+1}\). With \(\theta_0=1\) and \(\theta_{N+1}=0\), define

\[
p_n=\theta_n-\theta_{n+1},\qquad
G(\phi)=\sum_{n=0}^Np_ne^{in\phi}.
\]

Here \(p_n\) is the fraction of the surface exposed at height \(n\). The clean surface has \(G=1\), so the ratio of film to clean-surface intensity on the same rod is \(|G|^2\). The layer scattering factor cancels. So does a relaxation that is the same on every terrace: it changes the amplitude of a column of height \(n\) from \(e^{in\phi}a_0\) to \(e^{in\phi}a_0'\), and the common factor \(a_0'\) drops out. Relaxation confined to step edges does not cancel in this way.

Different rods of this crystal enter only through \(\phi\). They improve sampling and expose systematic errors, but they all measure the same function \(|G(\phi)|^2\).

## The constrained fit

The inverse relation is \(\theta_n=\sum_{m=n}^Np_m\). Bounds and monotonic filling together are thus equivalent to

\[
p_n\ge0,\qquad \sum_{n=0}^Np_n=1 .
\]

Let the measured ratios \(I_j\) carry an unknown common scale \(s\), for instance from a change of beam intensity. Setting \(y_n=\sqrt s\,p_n\) absorbs it. With \(B_{jn}=e^{in\phi_j}\), we minimize

\[
\chi^2=\sum_jr_j^2,\qquad
r_j=\frac{|a_j|^2-I_j}{\sigma_j},\qquad
a_j=\sum_nB_{jn}y_n,\qquad y_n\ge0 .
\]

Afterwards \(s=(\sum_ny_n)^2\) and \(p_n=y_n/\sum_my_m\).

Since \(\partial |a_j|^2/\partial y_n=a_j^*B_{jn}+a_jB_{jn}^*\), the Jacobian is

\[
J_{jn}=\frac{\partial r_j}{\partial y_n}
=\frac{2\,\mathrm{Re}(a_j^*B_{jn})}{\sigma_j}.
\]

One iteration replaces \(r\) by its linear approximation and solves

\[
\min_{x\ge0}\left\{\|r+J(x-y)\|^2+\lambda\|x-y\|^2\right\}.
\]

This is a nonnegative linear least-squares problem. If \(x\) lowers the true \(\chi^2\), accept it and reduce \(\lambda\); otherwise keep \(y\) and increase \(\lambda\).

At a minimum, the gradient \(g=2J^Tr\) must satisfy \(g_n=0\) where \(y_n>0\), because both directions are open. Where \(y_n=0\), only an increase is allowed, so \(g_n\ge0\) suffices. These conditions are local. The objective is quartic in \(y\), and the iteration must be repeated from many starting points.

## What the intensities determine

Expanding the squared modulus gives

\[
|G|^2=\sum_{n,m}p_np_m e^{i(n-m)\phi}
=c_0+2\sum_{m=1}^Nc_m\cos m\phi,\qquad
c_m=\sum_{n=0}^{N-m}p_np_{n+m}.
\]

The data determine the autocorrelation \(c_m\). Each \(\cos m\phi\) is a polynomial of degree \(m\) in \(\cos\phi\), so with an unknown common scale at least \(N+1\) distinct values of \(\cos\phi\) are needed to find all products \(sc_m\). The scale itself needs no further point: since \(G(0)=1\), the fitted series equals \(s\) at \(\phi=0\). If the scale is known, this condition replaces one measured value.

To find every filling with the same autocorrelation, take \(p_0,p_N>0\) and write

\[
P(z)=\sum_{n=0}^Np_nz^n=p_N\prod_i(z-z_i),\qquad G(\phi)=P(e^{i\phi}).
\]

For a point \(z=e^{i\phi}\) on the unit circle,

\[
|z-z_i|=|z_i|\,|z-1/z_i^*| .
\]

Replacing \(z_i\) by \(1/z_i^*\) therefore changes \(|P|\) only by a constant. Complex zeros must be reflected in conjugate pairs to keep the coefficients real. The normalization \(P(1)=1\) then removes the constant.

There are no other solutions within the window. The autocorrelation fixes the polynomial \(P(z)P^*(z)\), where \(P^*(z)=z^NP(1/z)\). Its zeros are the \(z_i\) and their reciprocals, and any real solution must choose one member of each reciprocal set. With \(g\) real zeros or conjugate pairs off the unit circle, there are at most \(2^g\) solutions before the constraints are applied.

Reflecting all zeros reverses the order of the \(p_n\). The reversed filling has coverages

\[
\theta_n'=\sum_{m=n}^Np_{N-m}=\sum_{l=0}^{N-n}p_l
=1-\theta_{N+1-n}.
\]

It always obeys the constraints. Monotonic filling cannot distinguish a film from this reversed partner.

The constraints may reject other partners, but not if all zeros have nonpositive real part. Then \(P\) is a product of factors \(z+a\) and \(z^2+2bz+c\) with \(a,b,c\ge0\). Reflection preserves the sign of the real part, so every partner is again a product of polynomials with nonnegative coefficients.

## Blind directions

Finite ambiguity concerns separate solutions. A different question is whether one solution is locally well determined. A first-order change \(\delta P\) leaves the autocorrelation unchanged when

\[
P\,\delta P^*+P^*\,\delta P=0 .
\]

If \(P\) and \(P^*\) share no zero, \(P\) must divide \(\delta P\). Both have degree at most \(N\), so \(\delta P=\kappa P\). Substitution gives \(2\kappa PP^*=0\), hence \(\kappa=0\), and the solution is locally unique.

Suppose instead that their greatest common factor \(D\) has degree \(k\). Its zeros are closed under reciprocals, so \(D^*=\pm D\). Because \(P(1)=1\), we have \(D(1)\ne0\), which selects the plus sign. Write \(P=DQ\) and \(P^*=DQ^*\), with \(Q\) and \(Q^*\) coprime. The condition requires \(\delta P=QE\), where \(E\) has degree at most \(k\), and becomes

\[
DQQ^*(E^*+E)=0\quad\Longrightarrow\quad E^*=-E .
\]

Opposite coefficients of \(E\) have opposite signs, leaving \(\lfloor(k+1)/2\rfloor\) free directions. A symmetric filling has \(P=P^*\) and \(k=N\), the largest possible loss. The symmetric example \(p=(0.06,0.24,0.40,0.24,0.06)\) indeed has two blind directions.

A single growing layer shows the consequence. With \(p=(1-\theta,\theta)\),

\[
|G|^2=1-4\theta(1-\theta)\sin^2(\phi/2).
\]

Near half filling, put \(\theta=\tfrac12+t\). Then

\[
|G|^2=\cos^2(\phi/2)+4t^2\sin^2(\phi/2).
\]

The linear term is absent. At \(\phi=\pi\), an error \(\eta\) in the ratio can hide a shift \(|t|\approx\sqrt\eta/2\). For \(\eta=0.001\), this is 0.016 ML. The two branches \(\theta\) and \(1-\theta\) also meet at half filling, so continuity in time alone does not identify the correct branch beyond that point.

## A simulated palladium film

The example is homoepitaxial Pd(001), with a rough lattice constant \(a=3.89\) Å and \(d=a/2=1.945\) Å. The data are simulated at 48 points on the \((00)\) and \((10)\) surface rods. They contain 16 distinct values of \(\cos\phi\), against the five needed for \(N=4\). The standard error combines 1 percent of the ratio with a floor of 0.001, added in quadrature.

The chosen exposed fractions are

\[
p=(0.10,0.30,0.40,0.15,0.05),\qquad
\theta=(0.90,0.60,0.20,0.05).
\]

The zeros are \(-1.040\pm2.158i\) and \(-0.460\pm0.371i\). All have negative real part, so all \(2^2=4\) fillings are feasible. To construct one partner, use

\[
P\propto(5.739+2.080z+z^2)(0.349+0.920z+z^2)
\]

and reverse the second factor:

\[
\begin{aligned}
P'&\propto(5.739+2.080z+z^2)(1+0.920z+0.349z^2)\\
&\approx5.74+7.36z+4.92z^2+1.65z^3+0.35z^4 .
\end{aligned}
\]

The coefficients sum to 20.0. Thus \(\theta_1'=1-5.74/20.0=0.713\), and the remaining coverages follow by summing from the top. The four fillings are:

| Total (ML) | \(\theta_1\) | \(\theta_2\) | \(\theta_3\) | \(\theta_4\) |
|---|---|---|---|---|
| 1.175 | 0.713 | 0.345 | 0.100 | 0.017 |
| 1.750 | 0.900 | 0.600 | 0.200 | 0.050 |
| 2.250 | 0.950 | 0.800 | 0.400 | 0.100 |
| 2.825 | 0.983 | 0.900 | 0.655 | 0.287 |

The constrained fit, run on noise-free data from 100 random starts, found the same four. Twenty-five starts ended without a zero-residual fit, which shows why one run is insufficient.

Monotonic filling does help on a pitted surface with \(p=(0.10,0.25,0.05,0.60)\). Here

\[
10P=(1+3z)(1-0.5z+2z^2).
\]

Reversing the first factor gives

\[
(3+z)(1-0.5z+2z^2)=3-0.5z+5.5z^2+2z^3 ,
\]

so \(p'=(0.30,-0.05,0.55,0.20)\) and \(\theta'=(0.70,0.75,0.20)\). Each coverage lies between 0 and 1, but the second layer is fuller than the first. All four partners pass the separate bounds; two pass the monotonic constraint.

## Noise and the choice of branch

For small noise, away from blind directions and active constraints, linearization gives \(\delta y=(J^TJ)^{-1}J^T\varepsilon\), where \(\varepsilon\) contains independent errors of unit variance. Hence

\[
C_y=(J^TJ)^{-1}.
\]

Differentiating \(\theta_n=\sum_{m\ge n}y_m/\sum_my_m\) by the quotient rule gives

\[
T_{nk}=\frac{\partial\theta_n}{\partial y_k}
=\frac{H_{nk}-\theta_n}{\sum_my_m},\qquad
C_\theta=TC_yT^T,
\]

where \(H_{nk}=1\) for \(k\ge n\) and zero otherwise.

One noisy data set gave \(\chi^2=35.0\) for \(48-5=43\) degrees of freedom. Its four partners have totals 1.18, 1.70, 2.30 and 2.82 ML and fit equally well. A good \(\chi^2\) therefore says nothing about which branch is correct.

A simulated dose measurement of \(1.80\pm0.18\) ML selects 1.70 ML. The next candidate, 2.30 ML, is \(0.50/0.18=2.8\) standard errors away. The selected coverages, with linear standard errors evaluated at the input filling, are

\[
\begin{aligned}
\theta_1&=0.888\pm0.007, &\theta_2&=0.577\pm0.016,\\
\theta_3&=0.184\pm0.010, &\theta_4&=0.048\pm0.002 .
\end{aligned}
\]

They lie within two standard errors of the input. The total corresponds to \(1.696\times1.945=3.30\) Å, or 0.330 nm.

In 200 repeated fits, the scatter agreed with the linear errors within 7 percent for the first three layers. For \(\theta_4\) it was 0.0020 ML instead of 0.0017 ML. The excess is larger than the roughly 5 percent sampling uncertainty of a standard deviation from 200 fits. Nonlinearity is a plausible cause, but the calculation does not isolate it.

The window matters too. Multiplying \(P\) by \(z\) multiplies \(G\) by \(e^{i\phi}\) and leaves \(|G|\) unchanged. Allowing one more layer therefore doubles the four fillings to eight, the new ones having totals larger by 1 ML. The noise-free total 1.175 becomes 2.175 ML, only 2.1 standard errors from the dose. If instead the layer below layer 1 may be incomplete, every total can also fall by 1 ML, and 2.825 becomes 1.825 ML, in agreement with the dose. The selection above thus depends on knowing the window as well as the dose.

## A substrate that supplies a phase reference

Now let the film layers scatter with amplitude \(\rho\) relative to the substrate layers, and displace the whole film outward by \(u\). Both are known, \(\rho\) is real and constant over the data, and the layer spacing is unchanged. With \(\delta=q_zu\), the earlier collection of terms gives

\[
(1-e^{-i\phi})A=1+\rho e^{i\delta}(G-1).
\]

If \(u=0\), this is another polynomial on the unit circle, with coefficients \(\tilde p_0=1-\rho+\rho p_0\) and \(\tilde p_n=\rho p_n\) for \(n\ge1\). Zero reflection still works. For \(\rho<1\), however, a feasible partner must satisfy \(\tilde p_0\ge1-\rho\).

For a model substrate with \(\rho=0.80\) and the same input coverages, two fillings survive. Their totals are 1.75 and 2.01 ML. There are fewer rivals than before, but they are closer together: the same dose measurement lies within 1.2 standard errors of both. Contrast alone has made the dose less decisive in this case.

A displacement changes the problem. Put \(h_m=p_m-\delta_{m0}\), where \(\delta_{m0}\) is the Kronecker symbol, so that \(G-1=\sum_mh_me^{im\phi}\). Then

\[
|1+\rho e^{i\delta}(G-1)|^2
=1+\rho^2|G-1|^2+2\rho\sum_{m=0}^Nh_m\cos(m\phi+\delta).
\]

The first two terms contain only \(\cos m\phi\). If the sampled functions \(\cos m\phi\) and \(\cos(m\phi+\delta)\) are linearly independent, the coefficients of the second set give \(h_m\), and hence \(p_m\), directly. This proves uniqueness when the scale is known.

An unknown scale can also be recovered. Let \(b_m=2\rho sh_m\) be the coefficients of the displaced cosines, and let \(M\ge1\) be the highest occupied layer. The coefficient of \(\cos M\phi\) is \(a_M=2s\rho^2h_0h_M\), so

\[
\frac{b_0b_M}{2a_M}
=\frac{4\rho^2s^2h_0h_M}{4s\rho^2h_0h_M}=s .
\]

With \(\rho=0.80\) and \(u=0.1945\) Å, the ten functions are independent on the chosen points, and the fits found one filling. The argument does not cover a fit in which \(\rho\) and \(u\) are also unknown.

## Errors outside the model

The largest computed bias comes from diffuse scattering. If the terraces are many surface cells wide, the diffuse scattering lies close to the rod, and \(\phi\) is nearly constant across it. Each surface column then contributes a phase factor of unit modulus, so the normalized intensity summed over lateral momentum around the rod is close to 1. The coherent part is \(|G|^2\), which leaves about \(1-|G|^2\) for the diffuse part. If a fraction \(\kappa\) of the latter enters the detector,

\[
I=|G|^2+\kappa(1-|G|^2).
\]

At \(\phi=\pi\), the example has \(|G|^2=(0.10-0.30+0.40-0.15+0.05)^2=0.01\). With \(\kappa=0.002\), diffuse scattering adds 0.00198, or 20 percent of the coherent signal there. The largest coverage bias is 0.015 ML, comparable with the largest statistical error.

The other estimates are smaller. Growth of 0.02 ML during the scan, without transport between layers and neglecting growth above layer 4, shifts the coverages by about 0.0005 ML or less relative to their mid-scan values. This small figure depends on the scan order: each range is scanned symmetrically about the midpoint between Bragg peaks, so most of the drift cancels. An order without this symmetry can give a shift many times larger. Growth into an initially empty fifth layer, which the fit leaves out, raises the shift to about 0.004 ML, roughly nine times the figure above. For equal entrance and exit angles, refraction changes \(q_z\) to \(\sqrt{q_z^2-q_c^2}\), with

\[
q_c^2=16\pi\alpha^2n_e ,
\]

where \(\alpha\) is the fine-structure constant and \(n_e\) the electron density. Applying this bulk correction to every layer, including the partly filled ones, gives a bias that is also about 0.0005 ML. If the whole film scan is taken 10 K warmer than the clean-surface scan at 300 K, the stronger thermal vibration causes a bias of less than 0.0001 ML, estimated with a rough bulk Debye temperature of 270 K applied to every layer. Top-layer atoms of a real metal vibrate more strongly; if their mean-square amplitude is two to three times the bulk value, the bias rises to about 0.0002 to 0.0004 ML. This figure covers neither thermal expansion, which can cause a larger bias when the scans are compared at fixed \(q_z\), nor a temperature that drifts during the scan. The largest clean-rod reflection amplitude is 0.011. Returning a reflected wave to the outgoing beam takes two more reflections, a relative amplitude of at most about \(10^{-4}\) at these points. This estimate does not apply at a Bragg peak.

For a real Pd film, the lattice constant and temperature used here are reasonable, but the 1 percent intensity error is favourable. If both parts of the error model were five times larger, the linear error of \(\theta_2\) would rise from 0.016 to 0.08 ML, although the linear estimate is only approximate for errors this large. Real surfaces also have miscut, finite terraces and step-edge relaxation, whose effects are not included. The diffuse estimate shows that background subtraction near the intensity minimum can matter as much as the random intensity errors assumed here. The numerical output gives the remaining values.

## Computed results

```
Pd lattice constant, rough: 3.89 angstrom; spacing 1.945 angstrom
Photon energy: 12000 eV; wave number 6.081 1/angstrom
q_z range: 0.323 to 6.138 1/angstrom
Data points: 48; distinct cos(phi): 16; needed: 5
Error model: 1 percent of ratio and floor 0.001, added in quadrature
True exposed fractions p0..p4: 0.10 0.30 0.40 0.15 0.05
True coverages theta1..theta4 (ML): 0.90 0.60 0.20 0.05
Autocorrelation c0..c4: 0.2850 0.2175 0.1050 0.0300 0.0050
Zeros of P(z): -1.040+2.158j -1.040-2.158j -0.460+0.371j -0.460-0.371j
Reflected polynomials: 4; feasible: 4
Filling 1: theta (ML) 0.7131 0.3453 0.0996 0.0174; total 1.1754 ML
Filling 2: theta (ML) 0.9000 0.6000 0.2000 0.0500; total 1.7500 ML
Filling 3: theta (ML) 0.9500 0.8000 0.4000 0.1000; total 2.2500 ML
Filling 4: theta (ML) 0.9826 0.9004 0.6547 0.2869; total 2.8246 ML
Starts ending without a zero-residual fit: 25 of 100
Window enlarged by one: 8 fillings found, 8 predicted
Blind directions: example 0, symmetric 2, one shared zero 1
Pitted surface p0..p3: 0.10 0.25 0.05 0.60
Pitted surface theta (ML): 0.90 0.65 0.60
Pitted partners: all 4, within bounds 4, monotonic 2
Rejected partner p0..p3: 0.300 -0.050 0.550 0.200
Rejected partner theta (ML): 0.700 0.750 0.200
Best chi-square with pitted p1=0: 4402.22
Noisy fit chi-square: 34.99; degrees of freedom: 43
Fitted intensity scale: 1.0021
Noisy partner totals (ML): 1.1769 1.6964 2.3036 2.8231
Simulated dose measurement: 1.80 +/- 0.18 ML
Selected coverages (ML): 0.8883 0.5765 0.1839 0.0477
Linear standard errors (ML): 0.00692 0.01560 0.01035 0.00173
Repeated-fit standard errors (ML): 0.00713 0.01602 0.01102 0.00202
Selected total: 1.6964 ML; thickness 3.299 angstrom = 0.3299 nm
Model film: contrast 0.80; interface displacement 0.1945 angstrom
Feasible fillings with contrast alone: 2
Contrast-only theta (ML): 0.9000 0.6000 0.2000 0.0500; total 1.7500 ML
Contrast-only theta (ML): 0.9784 0.7143 0.2503 0.0644; total 2.0075 ML
With displacement: 1 filling found; linear rank 10
Smallest chi-square of tested rivals with displacement: 16323.9
Diffuse capture 0.2 percent: largest coverage bias 0.01492 ML
Growth 0.02 ML during scan: largest bias 0.00047 ML
Refraction: critical q 0.0665 1/angstrom; largest bias 0.00053 ML
Temperature 300 K, drift 10 K, rough Debye temperature 270 K
Thermal drift: largest bias 0.00005 ML
Largest clean-rod reflection amplitude: 0.01078; reflectivity 1.16e-04
```
